# Screw-dislocation network in twist-bonded Si(001) wafers: verification in Python

```python
# Result under test: a pure twist theta between two directly bonded Si(001)
# wafers, relaxed into registry by dislocations with the shortest in-plane
# Burgers vectors (length b), needs a square screw network of mean spacing
#     d = b / (2 sin(theta/2)).
# a: cubic lattice constant; x, y: median <110> axes; z: interface normal.
# Lengths in nm, stiffness in GPa, angles in radians unless marked deg.
import itertools
import numpy as np
from scipy.spatial import cKDTree
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components

a = 0.543                       # rough value for silicon
b = 0.384                       # stated Burgers vector length
theta_deg = 1.0
theta = np.radians(theta_deg)
C11, C12, C44 = 166.0, 64.0, 80.0   # rough values for silicon


def spacing(burgers, angle):
    return burgers / (2 * np.sin(angle / 2))


def rotation(angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[c, -s], [s, c]])


d = spacing(b, theta)

# --- Shortest lattice translations, enumerated from the fcc basis ---
basis = a / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
combos = np.array([n for n in itertools.product(range(-3, 4), repeat=3)
                   if any(n)])
translations = combos @ basis
lengths = np.linalg.norm(translations, axis=1)
in_plane = np.abs(translations[:, 2]) < 1e-9
b_lattice = lengths[in_plane].min()
shortest = translations[in_plane & (lengths < b_lattice + 1e-9)]
assert len(shortest) == 4
cosines = shortest @ shortest.T / b_lattice**2
assert np.allclose(np.sort(cosines, axis=1), [-1, 0, 0, 1], atol=1e-9)
assert abs(b_lattice - a / np.sqrt(2)) < 1e-9
assert abs(b_lattice - b) < 5e-4        # b is stated to three digits


# --- Two rotated atomic layers: find matching patches and partner jumps ---
def measure_layers(angle):
    """Return centres of the four nearest patches and the two line spacings."""
    index = np.array(list(itertools.product(range(-100, 101), repeat=2)))
    lower = b * index @ rotation(-angle / 2).T
    upper = b * index @ rotation(angle / 2).T
    inside = np.max(np.abs(upper), axis=1) < 32.0
    upper, upper_index = upper[inside], index[inside]
    distance, partner = cKDTree(lower).query(upper)

    # patches of good match, grouped only by closeness of their atoms
    good = distance < 0.3 * b
    points = upper[good]
    weight = (1 - (distance[good] / (0.3 * b))**2)**2
    pairs = cKDTree(points).query_pairs(0.6, output_type="ndarray")
    graph = coo_matrix((np.ones(len(pairs)), (pairs[:, 0], pairs[:, 1])),
                       shape=(len(points), len(points)))
    label = connected_components(graph, directed=False)[1]
    total = np.bincount(label, weights=weight)
    centres = np.column_stack([
        np.bincount(label, weights=weight * points[:, k]) / total
        for k in range(2)])
    centres = centres[np.argsort(np.linalg.norm(centres, axis=1))]

    # change of nearest partner, in units of lattice translations
    shift = index[partner] - upper_index
    line_spacings = []
    for along in range(2):
        across = upper[:, 1 - along]
        central = shift[:, along] == 0
        low, high = across[central].min(), across[central].max()
        # the jump along one axis happens only across lines parallel to it
        assert np.all((across[~central] < low) | (across[~central] > high))
        assert {-1, 0, 1} <= set(shift[:, along].tolist())
        line_spacings.append(high - low)
    return centres[1:5], line_spacings


measured = {}
for degrees in (1.0, 2.0):
    angle = np.radians(degrees)
    predicted = spacing(b, angle)
    centres, line_spacings = measure_layers(angle)
    # each predicted site on the median axes must hold one measured patch
    for site in predicted * np.array([[1, 0], [-1, 0], [0, 1], [0, -1]]):
        miss = np.linalg.norm(centres - site, axis=1).min()
        assert miss < 0.03              # smoothed centre on an atomic grid
    # band edges are known only to the gap between atomic rows
    assert np.allclose(line_spacings, predicted, atol=0.05)
    measured[degrees] = (np.linalg.norm(centres, axis=1).mean(),
                         np.mean(line_spacings))

# --- Explicit sums of isotropic screw fields ---
line_positions = d * np.arange(-1000000, 1000001)


def family_gradient(position, height):
    """One family's in-plane displacement gradient, with the sign of height."""
    return b / (2 * np.pi) * np.sum(
        height / ((position - line_positions)**2 + height**2))


def rotation_and_shear(x, y, z, both=True):
    dux_dy = -family_gradient(y, z)
    duy_dx = family_gradient(x, z) if both else 0.0
    return (duy_dx - dux_dy) / 2, (duy_dx + dux_dy) / 2


x_test, y_test = 0.1 * d, 0.37 * d
top = rotation_and_shear(x_test, y_test, 2 * d)
bottom = rotation_and_shear(x_test, y_test, -2 * d)
twist_from_sum = top[0] - bottom[0]
assert abs(twist_from_sum / theta - 1) < 1e-3
assert abs(top[1]) < 1e-4 * theta
single = rotation_and_shear(x_test, y_test, 2 * d, both=False)
single_bottom = rotation_and_shear(x_test, y_test, -2 * d, both=False)
single_twist = single[0] - single_bottom[0]
assert abs(single_twist / theta - 0.5) < 1e-3
assert abs(abs(single[1]) / theta - 0.25) < 1e-3

far_gradient = b / (2 * d)
rest_near = family_gradient(0.0, 0.75 * d) - far_gradient
rest_far = family_gradient(0.0, 1.25 * d) - far_gradient
# higher harmonics change this ratio by about one per cent
assert abs(rest_far / rest_near / np.exp(-np.pi) - 1) < 0.02
decay_iso = d / (2 * np.pi)

# --- Cubic anisotropy: rotate the stiffness tensor to the <110> axes ---
delta = np.eye(3)
stiff = (C12 * np.einsum("ij,kl->ijkl", delta, delta)
         + C44 * (np.einsum("ik,jl->ijkl", delta, delta)
                  + np.einsum("il,jk->ijkl", delta, delta)))
for i in range(3):
    stiff[i, i, i, i] += C11 - C12 - 2 * C44
turn = np.eye(3)
turn[:2, :2] = rotation(np.pi / 4)
stiff = np.einsum("ai,bj,ck,dl,ijkl->abcd", turn, turn, turn, turn, stiff)
decay_cubic = decay_iso * np.sqrt(2 * C44 / (C11 - C12))
wave = np.array([0, 2 * np.pi / d, 1j / decay_cubic])
force = np.einsum("ijkl,j,l->ik", stiff, wave, wave)[:, 0]
assert np.max(np.abs(force)) < 1e-9 * C44 * (2 * np.pi / d)**2
shear_modulus = stiff[0, 1, 0, 1]
single_stress = shear_modulus * 2 * abs(single[1])

# --- Neglected effects for this example ---
tilt_deg = 0.2                  # rough miscut
angle_error_deg = 0.1           # rough alignment error
expansion = 4e-6 * 1000         # rough expansion coefficient times 1000 K
core_width = 1.0                # rough, for a core not split into partials
inclined = translations[(lengths < b_lattice + 1e-9)
                        & (translations[:, 2] > 1e-9)]
normal_part = inclined[:, 2].min()
assert abs(normal_part - a / 2) < 1e-9
tilt_spacing = spacing(normal_part, np.radians(tilt_deg))
axis_110 = np.array([1, 1, 0]) / np.sqrt(2)
screw_part = np.max(np.abs(inclined @ axis_110))
assert abs(screw_part - b_lattice / 2) < 1e-9
tilt_effect = (screw_part / tilt_spacing) / (b / d)
d_low = spacing(b, np.radians(theta_deg + angle_error_deg))
d_high = spacing(b, np.radians(theta_deg - angle_error_deg))
small_angle = b / theta
path = 1000.0
mismatch = np.linalg.norm((rotation(theta / 2) - rotation(-theta / 2))
                          @ np.array([path, 0.0]))
assert abs(mismatch / b - path / d) < 1e-8

print(f"Lattice constant, rough input: {a:.3f} nm")
print(f"Shortest in-plane translation from it: {b_lattice:.4f} nm")
print(f"Burgers vector length used: {b:.3f} nm")
print(f"Twist: {theta_deg:.1f} deg = {theta:.6f} rad")
print(f"2 sin(theta/2): {2 * np.sin(theta / 2):.7f}")
print(f"Network spacing d: {d:.3f} nm")
print(f"Small-angle value b/theta: {small_angle:.3f} nm")
print(f"Relative error of b/theta: {1 - small_angle / d:.2e}")
print(f"Line direction from each wafer's <110>: {theta_deg / 2:.2f} deg")
for degrees, values in measured.items():
    print(f"Atomic layers, {degrees:.0f} deg, patch spacing: "
          f"{values[0]:.2f} nm")
    print(f"Atomic layers, {degrees:.0f} deg, line spacing: "
          f"{values[1]:.2f} nm")
print(f"Mismatch over a 1000 nm path: {mismatch:.2f} nm")
print(f"Lines crossed on that path, mean: {mismatch / b:.1f}")
print(f"Line length per area, both families: {2 / d * 1e7:.2e} cm/cm2")
print(f"Twist from summed fields, both families: "
      f"{np.degrees(twist_from_sum):.4f} deg")
print(f"Twist from one family alone: {np.degrees(single_twist):.4f} deg")
print(f"Far tensor shear strain, one family: {abs(single[1]):.5f}")
print(f"Far tensor shear / twist, both families: "
      f"{abs(top[1]) / theta:.1e}")
print(f"Stiffness C11, C12, C44, rough: {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"Shear modulus in <110> axes: {shear_modulus:.1f} GPa")
print(f"Far shear stress, one family: {single_stress:.2f} GPa")
print(f"Strain decay length, isotropic: {decay_iso:.2f} nm")
print(f"Strain decay length, cubic: {decay_cubic:.2f} nm")
for degrees in (0.5, 2.0, 5.0, 10.0):
    print(f"Spacing at {degrees:.1f} deg: "
          f"{spacing(b, np.radians(degrees)):.2f} nm")
print(f"Twist error, rough: {angle_error_deg:.1f} deg")
print(f"Spacing range from it: {d_low:.1f} to {d_high:.1f} nm")
print(f"Expansion over 1000 K, rough: {100 * expansion:.1f} %")
print(f"Spacing change from it: {d * expansion:.2f} nm")
print(f"Unsplit core width, rough: {core_width:.1f} nm")
print(f"Unsplit core width / spacing: {core_width / d:.3f}")
print(f"Miscut tilt, rough: {tilt_deg:.1f} deg")
print(f"Normal Burgers component a/2: {normal_part:.4f} nm")
print(f"Spacing of tilt dislocations: {tilt_spacing:.1f} nm")
print(f"Largest change of screw count by tilt: {100 * tilt_effect:.0f} %")
print("PASS")
```

Running it gives:

```
Lattice constant, rough input: 0.543 nm
Shortest in-plane translation from it: 0.3840 nm
Burgers vector length used: 0.384 nm
Twist: 1.0 deg = 0.017453 rad
2 sin(theta/2): 0.0174531
Network spacing d: 22.002 nm
Small-angle value b/theta: 22.002 nm
Relative error of b/theta: 1.27e-05
Line direction from each wafer's <110>: 0.50 deg
Atomic layers, 1 deg, patch spacing: 22.00 nm
Atomic layers, 1 deg, line spacing: 22.00 nm
Atomic layers, 2 deg, patch spacing: 11.00 nm
Atomic layers, 2 deg, line spacing: 11.00 nm
Mismatch over a 1000 nm path: 17.45 nm
Lines crossed on that path, mean: 45.5
Line length per area, both families: 9.09e+05 cm/cm2
Twist from summed fields, both families: 1.0000 deg
Twist from one family alone: 0.5000 deg
Far tensor shear strain, one family: 0.00436
Far tensor shear / twist, both families: 2.6e-06
Stiffness C11, C12, C44, rough: 166, 64, 80 GPa
Shear modulus in <110> axes: 51.0 GPa
Far shear stress, one family: 0.45 GPa
Strain decay length, isotropic: 3.50 nm
Strain decay length, cubic: 4.39 nm
Spacing at 0.5 deg: 44.00 nm
Spacing at 2.0 deg: 11.00 nm
Spacing at 5.0 deg: 4.40 nm
Spacing at 10.0 deg: 2.20 nm
Twist error, rough: 0.1 deg
Spacing range from it: 20.0 to 24.4 nm
Expansion over 1000 K, rough: 0.4 %
Spacing change from it: 0.09 nm
Unsplit core width, rough: 1.0 nm
Unsplit core width / spacing: 0.045
Miscut tilt, rough: 0.2 deg
Normal Burgers component a/2: 0.2715 nm
Spacing of tilt dislocations: 77.8 nm
Largest change of screw count by tilt: 14 %
PASS
```
